# Long-time diffusivity on a random-trap lattice from the mean residence time: verification in Python

```python
"""
Random-trap lattice: D = a^2 / (2 d <tau>).
A walker stays on site i for an exponential time of mean tau_i and leaves
to each neighbour with equal probability.  a = jump length, d = dimension,
<tau> = arithmetic mean of tau_i over sites, D = long-time diffusivity.
D is obtained independently from the decay rate D q^2 of the characteristic
function <exp(i q.R)> at small q, by diagonalizing the hopping generator.
"""
import itertools
import numpy as np
from scipy.linalg import expm
from scipy.constants import k as k_B, e as e_charge

rng = np.random.default_rng(12345)


def generator(n, src, dst, rate, phase):
    """Matrix of gains (with phase factors) and losses."""
    matrix = np.zeros((n, n), dtype=complex)
    np.add.at(matrix, (dst, src), rate * phase)
    np.add.at(matrix, (src, src), -rate)
    return matrix


def diffusivity(n, src, dst, rate, disp, axis, removed=None):
    """Small-q decay rate / q^2, with the q^2 error extrapolated away."""
    q = 0.004
    values = []
    for wave in (q, 2 * q):
        m = generator(n, src, dst, rate, np.exp(1j * wave * disp[:, axis]))
        if removed is not None:
            m = np.delete(np.delete(m, removed, 0), removed, 1)
        values.append(-np.max(np.linalg.eigvals(m).real) / wave**2)
    return (4 * values[0] - values[1]) / 3


def fcc_hops(cells):
    """Periodic fcc cell; lengths in half lattice constants, so a^2 = 2."""
    size = 2 * cells
    sites = [p for p in itertools.product(range(size), repeat=3)
             if sum(p) % 2 == 0]
    index = {p: i for i, p in enumerate(sites)}
    steps = [s for s in itertools.product((-1, 0, 1), repeat=3)
             if sum(abs(c) for c in s) == 2]
    src, dst, disp = [], [], []
    for p in sites:
        for s in steps:
            src.append(index[p])
            dst.append(index[tuple((x + y) % size for x, y in zip(p, s))])
            disp.append(s)
    return len(sites), np.array(src), np.array(dst), np.array(disp), index, size


# ---- Test: fcc lattice with a different random residence time on each site
n, src, dst, disp, _, _ = fcc_hops(3)
tau = np.exp(rng.normal(size=n))
d_axes = [diffusivity(n, src, dst, 1 / (12 * tau[src]), disp, ax)
          for ax in range(3)]
d_law = 2 / (6 * tau.mean())
assert np.allclose(d_axes, d_law, rtol=2e-5)
print("RANDOM FCC CELL (length a0/2, time unit 1)")
print(f"sites {n}, mean tau {tau.mean():.5f}, mean 1/tau {(1/tau).mean():.5f}")
print("D from diagonalization, x y z: " + " ".join(f"{v:.6f}" for v in d_axes))
print(f"D from a^2/(6<tau>): {d_law:.6f}")

# ---- Test: mean square displacement in time on a chain, a = 1
cell_tau = np.array([1.0, 4.0, 1.0, 0.5, 10.0])
copies = 81
chain_tau = np.tile(cell_tau, copies)
length = len(chain_tau)
g = np.diag(-1 / chain_tau)
for i in range(length - 1):
    g[i + 1, i] = 0.5 / chain_tau[i]
    g[i, i + 1] = 0.5 / chain_tau[i + 1]
starts = np.arange(5) + 5 * (copies // 2)
x = np.arange(length)
square = (x[:, None] - starts[None, :])**2
equilibrium = cell_tau / cell_tau.sum()
print("CHAIN (a = 1, time unit 1), tau = " + " ".join(f"{v:g}" for v in cell_tau))
print(f"1/<tau> {1/cell_tau.mean():.5f}, <1/tau> {(1/cell_tau).mean():.5f}")
uniform_msd = {}
for t in (0.001, 3.0, 400.0, 600.0):
    per_start = np.sum(expm(g * t)[:, starts] * square, axis=0)
    msd_eq = per_start @ equilibrium
    uniform_msd[t] = per_start.mean()
    assert abs(msd_eq / (t / cell_tau.mean()) - 1) < 1e-6
    print(f"t {t:g}: MSD/t equilibrium start {msd_eq/t:.5f}, "
          f"uniform start {uniform_msd[t]/t:.5f}")
late_slope = (uniform_msd[600.0] - uniform_msd[400.0]) / 200
assert abs(uniform_msd[0.001] / 0.001 / (1 / cell_tau).mean() - 1) < 5e-3
assert abs(late_slope * cell_tau.mean() - 1) < 1e-4
print(f"uniform start, slope between t = 400 and 600: {late_slope:.6f}")

# ---- Test: spread of the time needed for n hops, infinite random chain
short_tau, long_tau, long_fraction = 1.0, 10.0, 0.2
mean_tau = short_tau + long_fraction * (long_tau - short_tau)
var_tau = long_fraction * (1 - long_fraction) * (long_tau - short_tau)**2


def clock_variance(hops):
    half = np.arange(1, (hops - 1) // 2 + 1)
    returns = np.cumprod((2 * half - 1) / (2 * half))
    revisits = np.sum((hops - 2 * half) * returns)
    return hops * (mean_tau**2 + 2 * var_tau) + 2 * var_tau * revisits


hops, samples = 200, 20000
walk = np.zeros((samples, hops), dtype=int)
walk[:, 1:] = np.cumsum(2 * rng.integers(0, 2, (samples, hops - 1)) - 1, axis=1)
is_long = rng.random((samples, 2 * hops + 1)) < long_fraction
visited_long = np.take_along_axis(is_long, walk + hops, axis=1)
dwell = np.where(visited_long, long_tau, short_tau)
total_time = np.sum(dwell * rng.exponential(size=dwell.shape), axis=1)
# Sampling error: about 0.3 % in the mean and 1 to 2 % in the variance.
assert abs(total_time.mean() / (hops * mean_tau) - 1) < 0.015
assert abs(total_time.var() / clock_variance(hops) - 1) < 0.07
print(f"CLOCK: tau {short_tau:g} or {long_tau:g} (fraction {long_fraction:g}), "
      f"<tau> {mean_tau:.2f}, Var tau {var_tau:.2f}")
print(f"{samples} walks of {hops} hops: T/n {total_time.mean()/hops:.4f}, "
      f"Var T {total_time.var():.4g}, formula {clock_variance(hops):.4g}")
spreads = [np.sqrt(clock_variance(h)) / (h * mean_tau)
           for h in (200, 20000, 2000000)]
assert spreads[0] > spreads[1] > spreads[2]
print("relative spread of T at 200, 2e4, 2e6 hops: "
      + " ".join(f"{v:.4f}" for v in spreads))

# ---- Test: equal residence times but unequal exits break the law
w_fast, w_slow = 1.0, 0.1
d_barrier = diffusivity(2, np.array([0, 0, 1, 1]), np.array([1, 1, 0, 0]),
                        np.array([w_fast, w_slow, w_slow, w_fast]),
                        np.array([[1], [-1], [1], [-1]]), 0)
d_series = 1 / np.mean([1 / w_fast, 1 / w_slow])
d_naive = (w_fast + w_slow) / 2
assert abs(d_barrier / d_series - 1) < 1e-5
assert d_barrier < 0.5 * d_naive
print(f"UNEQUAL EXITS, bond rates {w_fast:g} and {w_slow:g}: "
      f"D {d_barrier:.5f}, 1/<1/w> {d_series:.5f}, a^2/(2<tau>) {d_naive:.5f}")

# ---- Worked example: vacancy in fcc nickel, rough illustrative parameters
a0_nm, migration, binding = 0.352, 1.2, 0.2
attempt, temperature, formation = 1e13, 1000.0, 1.6
saddle_sigma, dislocations = 0.05, 1e8
kT = k_B * temperature / e_charge
n, src, dst, disp, index, size = fcc_hops(4)
origin = index[(0, 0, 0)]
energy = np.zeros(n)
energy[dst[src == origin]] = -binding
free_tau = np.exp(migration / kT) / (12 * attempt)
relative_tau = np.exp(-energy / kT)
to_cm2_s = (a0_nm * 1e-7 / 2)**2 / free_tau
rate = 1 / (12 * relative_tau[src])
d_trap = diffusivity(n, src, dst, rate, disp, 0)
assert abs(d_trap * 3 * relative_tau.mean() - 1) < 2e-5
spectrum = np.sort(np.linalg.eigvals(
    generator(n, src, dst, rate, np.ones(len(src)))).real)
relaxation = -free_tau / spectrum[-2]
d_cm = d_trap * to_cm2_s
print("VACANCY IN FCC NI, rough parameters")
print(f"a0 {a0_nm} nm, jump {a0_nm/np.sqrt(2):.4f} nm, T {temperature:g} K, "
      f"kT {kT:.5f} eV")
print(f"migration {migration} eV, binding {binding} eV, attempt {attempt:.0e} 1/s")
print(f"sites {n}, traps {np.sum(energy < 0)}, "
      f"trap fraction {np.mean(energy < 0):.5f}")
print(f"tau free {free_tau*1e9:.3f} ns, trap {free_tau*relative_tau.max()*1e9:.2f} ns, "
      f"ratio {relative_tau.max():.3f}")
print(f"<tau> {free_tau*relative_tau.mean()*1e9:.3f} ns, "
      f"<tau>/tau free {relative_tau.mean():.4f}")
print(f"D without traps {to_cm2_s/3:.4e} cm2/s")
print(f"D with traps, diagonalization {d_cm:.4e} cm2/s")
print(f"D with traps, a^2/(6<tau>) {to_cm2_s/(3*relative_tau.mean()):.4e} cm2/s")
print(f"short-time D, uniform start {to_cm2_s*np.mean(1/relative_tau)/3:.4e} cm2/s")
print(f"walker share in traps at equilibrium "
      f"{relative_tau[energy < 0].sum()/relative_tau.sum():.4f}")
for temp in (800.0, 1200.0):
    thermal = k_B * temp / e_charge
    slowdown = np.mean(np.exp(-energy / thermal))
    d_temp = (a0_nm * 1e-7)**2 * attempt * np.exp(-migration / thermal) / slowdown
    print(f"T {temp:g} K: <tau>/tau free {slowdown:.4f}, D {d_temp:.4e} cm2/s")

# ---- Size of neglected effects, each as a ratio to D with traps
# Solute exchange: states are vacancy positions relative to the solute.
# All periodic images of the solute move together, so traps never overlap.
allowed = src != origin
xs, xd, xdisp = src[allowed], dst[allowed].copy(), disp[allowed]
for h in np.flatnonzero(xd == origin):
    xd[h] = index[tuple(int(c) % size for c in xdisp[h])]
d_exchange = diffusivity(n, xs, xd, rate[allowed], xdisp, 0, removed=origin)
mean_allowed = np.delete(relative_tau, origin).mean()
assert abs(d_exchange * 3 * mean_allowed - 1) < 2e-5

open_hop = (src != origin) & (dst != origin)
bs, bd, bdisp = src[open_hop], dst[open_hop], disp[open_hop]
d_frozen = diffusivity(n, bs, bd, rate[open_hop], bdisp, 0, removed=origin)
half_rate = np.exp((energy[src] - energy[dst]) / (2 * kT)) / 12
d_half = diffusivity(n, src, dst, half_rate, disp, 0)
d_half_frozen = diffusivity(n, bs, bd, half_rate[open_hop], bdisp, 0,
                            removed=origin)
shift = np.triu(rng.normal(scale=saddle_sigma, size=(n, n)), 1)
shift = shift + shift.T
scatter_rate = rate * np.exp(-shift[src, dst] / kT)
d_scatter = np.mean([diffusivity(n, src, dst, scatter_rate, disp, ax)
                     for ax in range(3)])
scatter_tau = 1 / np.bincount(src, weights=scatter_rate, minlength=n)
print("NEGLECTED EFFECTS, D relative to D with traps")
print(f"solute exchanges over common saddle, rigid solute array: {d_exchange/d_trap:.5f}")
print(f"frozen solute blocks its site: {d_frozen/d_trap:.5f}")
print(f"saddles follow end states by half: {d_half/d_trap:.4f}")
print(f"same, with frozen solute: {d_half_frozen/d_trap:.4f}")
print(f"saddle scatter {saddle_sigma} eV, one draw: {d_scatter/d_trap:.4f}")
print(f"  a^2/(6<tau>) from its own residence times: "
      f"{1/(3*scatter_tau.mean())/d_trap:.4f}")
for changed in (binding - 0.05, binding + 0.05):
    new_mean = np.mean(np.where(energy < 0, np.exp(changed / kT), 1.0))
    print(f"binding {changed:.2f} eV instead: {relative_tau.mean()/new_mean:.4f}")
print(f"migration energy lower by 0.05 eV: {np.exp(0.05/kT):.4f}")
occupation = 1 / (1 + np.exp((formation - binding) / kT))
lifetime = 1 / (dislocations * d_cm)
assert occupation < 1e-3 and lifetime > 1000 * relaxation
print(f"trap occupation by vacancies (formation {formation} eV): {occupation:.2e}")
print(f"slowest relaxation in the cell {relaxation*1e9:.1f} ns")
print(f"rough lifetime to dislocations ({dislocations:.0e} cm^-2) {lifetime:.2f} s")
print("PASS")
```

Printed output:

```
RANDOM FCC CELL (length a0/2, time unit 1)
sites 108, mean tau 1.49780, mean 1/tau 1.61538
D from diagonalization, x y z: 0.222549 0.222549 0.222549
D from a^2/(6<tau>): 0.222549
CHAIN (a = 1, time unit 1), tau = 1 4 1 0.5 10
1/<tau> 0.30303, <1/tau> 0.87000
t 0.001: MSD/t equilibrium start 0.30303, uniform start 0.86967
t 3: MSD/t equilibrium start 0.30303, uniform start 0.50470
t 400: MSD/t equilibrium start 0.30303, uniform start 0.30541
t 600: MSD/t equilibrium start 0.30303, uniform start 0.30462
uniform start, slope between t = 400 and 600: 0.303030
CLOCK: tau 1 or 10 (fraction 0.2), <tau> 2.80, Var tau 12.96
20000 walks of 200 hops: T/n 2.8016, Var T 4.098e+04, formula 4.071e+04
relative spread of T at 200, 2e4, 2e6 hops: 0.3603 0.1117 0.0353
UNEQUAL EXITS, bond rates 1 and 0.1: D 0.18182, 1/<1/w> 0.18182, a^2/(2<tau>) 0.55000
VACANCY IN FCC NI, rough parameters
a0 0.352 nm, jump 0.2489 nm, T 1000 K, kT 0.08617 eV
migration 1.2 eV, binding 0.2 eV, attempt 1e+13 1/s
sites 256, traps 12, trap fraction 0.04688
tau free 9.301 ns, trap 94.73 ns, ratio 10.185
<tau> 13.306 ns, <tau>/tau free 1.4305
D without traps 1.1101e-08 cm2/s
D with traps, diagonalization 7.7598e-09 cm2/s
D with traps, a^2/(6<tau>) 7.7598e-09 cm2/s
short-time D, uniform start 1.0631e-08 cm2/s
walker share in traps at equilibrium 0.3337
T 800 K: <tau>/tau free 1.8060, D 1.8910e-10 cm2/s
T 1200 K: <tau>/tau free 1.2774, D 8.8508e-08 cm2/s
NEGLECTED EFFECTS, D relative to D with traps
solute exchanges over common saddle, rigid solute array: 0.99882
frozen solute blocks its site: 0.99383
saddles follow end states by half: 1.1533
same, with frozen solute: 1.1514
saddle scatter 0.05 eV, one draw: 1.1441
  a^2/(6<tau>) from its own residence times: 1.1896
binding 0.15 eV instead: 1.1722
binding 0.25 eV instead: 0.7921
migration energy lower by 0.05 eV: 1.7864
trap occupation by vacancies (formation 1.6 eV): 8.80e-08
slowest relaxation in the cell 163.1 ns
rough lifetime to dislocations (1e+08 cm^-2) 1.29 s
PASS
```
